# Rumer diagrams for spin singlets, with a ring of six spins: a numerical check

```python
"""Rumer diagrams for N spins 1/2.
Explicit 2^N state vectors and spin matrices (definition) are tested against:
crossing identity, termination of uncrossing, basis property (count, rank,
triangularity, dimension of ker S^2), signed island rule for overlaps,
island rule for S_i.S_j, and the six-site Heisenberg ring in the Rumer basis.
Spin matrices are in units of hbar; sites are numbered from 1."""
import numpy as np, sympy as sp, scipy.sparse as sps
from math import comb, sqrt
from itertools import combinations
from scipy.linalg import eigh
from scipy import constants as const

SINGLET = np.array([[0., 1.], [-1., 0.]]) / sqrt(2)   # index 0 = alpha, 1 = beta
HALF_PAULI = [np.array(m, complex) / 2 for m in
              ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]

def state(bonds):
    """Tensor product of directed singlets; site 1 is the leading index."""
    t = np.array(1.0)
    for _ in bonds:
        t = np.multiply.outer(t, SINGLET)
    order = [s - 1 for b in bonds for s in b]
    return np.transpose(t, np.argsort(order)).ravel()

def matchings(pts):
    if not pts:
        yield []
        return
    for k in range(1, len(pts)):
        for rest in matchings(pts[1:k] + pts[k + 1:]):
            yield [(pts[0], pts[k])] + rest

def crossings(bonds):
    b = sorted(tuple(sorted(x)) for x in bonds)
    return [(p, q) for p, q in combinations(b, 2) if p[0] < q[0] < p[1] < q[1]]

def odd_to_even(bonds):
    return [(i, j) if i % 2 else (j, i) for i, j in bonds]

def islands(R, Q):
    """Island label and alternating colour of each site, and the rule's overlap."""
    pr = {a: b for i, j in R for a, b in ((i, j), (j, i))}
    pq = {a: b for i, j in Q for a, b in ((i, j), (j, i))}
    colour, label, L = {}, {}, 0
    for x in pr:
        if x in colour:
            continue
        L += 1
        while x not in colour:
            y = pr[x]
            colour[x], colour[y], label[x], label[y] = 0, 1, L, L
            x = pq[y]
    r = sum(colour[i] for i, j in list(R) + list(Q))
    return label, colour, L, r, (-1) ** r * 2.0 ** (L - len(R))

def uncross(bonds):
    """Expand a diagram (bonds i<j) by the crossing identity."""
    cr = crossings(bonds)
    if not cr:
        return {tuple(sorted(bonds)): 1}
    (a, c), (b, d) = cr[0]
    rest = [x for x in bonds if x not in cr[0]]
    out = {}
    for new in ([(a, b), (c, d)], [(a, d), (b, c)]):
        assert len(crossings(rest + new)) < len(cr)
        for key, v in uncross(rest + new).items():
            out[key] = out.get(key, 0) + v
    return out

def spin_ops(N):
    return {i: [sps.kron(sps.kron(sps.identity(2 ** (i - 1)), s),
                         sps.identity(2 ** (N - i))).tocsr() for s in HALF_PAULI]
            for i in range(1, N + 1)}

def dot(S, i, j):
    return sum(S[i][a] @ S[j][a] for a in range(3)).toarray().real

def total_S2(S):
    tot = [sum(S[i][a] for i in S) for a in range(3)]
    return sum(t @ t for t in tot).toarray().real

# crossing identity: symbolic spinor polynomial and explicit vectors
u, v = sp.symbols('u1:5'), sp.symbols('v1:5')
br = lambda i, j: u[i - 1] * v[j - 1] - v[i - 1] * u[j - 1]
assert sp.expand(br(1, 3) * br(2, 4) - br(1, 2) * br(3, 4) - br(1, 4) * br(2, 3)) == 0
assert np.allclose(state([(1, 3), (2, 4)]),
                   state([(1, 2), (3, 4)]) + state([(1, 4), (2, 3)]), atol=1e-14)
print("N=4 <[12][34]|[14][32]> =", round(state([(1, 2), (3, 4)]) @ state([(1, 4), (3, 2)]), 6))

# basis property and unsigned overlap rule
for N in (2, 4, 6, 8, 10):
    n = N // 2
    allm = list(matchings(list(range(1, N + 1))))
    rumer = [m for m in allm if not crossings(m)]
    assert all((i + j) % 2 for m in rumer for i, j in m)
    S2 = total_S2(spin_ops(N))
    dim = int(np.sum(np.abs(np.linalg.eigvalsh(S2)) < 1e-8))
    V = np.array([state(odd_to_even(m)) for m in rumer])
    assert np.abs(V @ S2).max() < 1e-12
    assert dim == len(rumer) == np.linalg.matrix_rank(V) == comb(N, n) - comb(N, n + 1)
    words = [sum(2 ** (N - j) for i, j in m) for m in rumer]   # beta at right ends
    assert len(set(words)) == len(words)
    for vec, w in zip(V, words):
        assert np.flatnonzero(np.abs(vec) > 1e-12)[0] == w
        assert abs(abs(vec[w]) - 2 ** (-n / 2)) < 1e-14
    G = V @ V.T
    for a, R in enumerate(rumer):
        for b, Q in enumerate(rumer):
            assert abs(G[a, b] - 2.0 ** (islands(R, Q)[2] - n)) < 1e-13
    print(f"N={N}: pairings {len(allm)}, C(N,n)={comb(N, n)}, C(N,n+1)={comb(N, n + 1)},"
          f" Rumer {len(rumer)}, singlets {dim}")

# signed rule with random arrows, and uncrossing, for all 105 diagrams of N=8
rng = np.random.default_rng(1)
all8 = list(matchings(list(range(1, 9))))
arrows = [[b if rng.random() < .5 else b[::-1] for b in m] for m in all8]
V = np.array([state(m) for m in arrows]); G = V @ V.T
assert max(abs(G[a, b] - islands(R, Q)[4]) for a, R in enumerate(arrows)
           for b, Q in enumerate(arrows)) < 1e-13
for m in all8:
    assert np.allclose(state(m), sum(c * state(k) for k, c in uncross(m).items()), atol=1e-13)

# S_i.S_j rule for all 15 diagrams of N=6
S = spin_ops(6)
all6 = list(matchings(list(range(1, 7))))
V = np.array([state(m) for m in all6])
for i, j in combinations(range(1, 7), 2):
    M = V @ dot(S, i, j) @ V.T
    for a, R in enumerate(all6):
        for b, Q in enumerate(all6):
            lab, col, _, _, ov = islands(R, Q)
            f = 0.75 * (1 if col[i] == col[j] else -1) if lab[i] == lab[j] else 0.0
            assert abs(M[a, b] - f * ov) < 1e-13

# the five structures
names = ["K1", "K2", "D1", "D2", "D3"]
five = [[(1, 2), (3, 4), (5, 6)], [(1, 6), (3, 2), (5, 4)], [(1, 4), (3, 2), (5, 6)],
        [(5, 2), (1, 6), (3, 4)], [(3, 6), (1, 2), (5, 4)]]
V = np.array([state(m) for m in five])
links = [(i, i % 6 + 1) for i in range(1, 7)]
isl = np.array([[islands(R, Q)[2] for Q in five] for R in five])
inside = np.array([[sum(islands(R, Q)[0][i] == islands(R, Q)[0][j] for i, j in links)
                    for Q in five] for R in five])
G = 2.0 ** (isl - 3); H = -0.75 * G * inside
Hring = sum(dot(S, i, j) for i, j in links)
assert np.allclose(G, V @ V.T, atol=1e-13) and np.allclose(H, V @ Hring @ V.T, atol=1e-13)
for k, nm in enumerate(names):
    word = "".join("a" if any(s == min(b) for b in five[k]) else "b" for s in range(1, 7))
    print(nm, "".join(f"[{i}{j}]" for i, j in five[k]), "word", word, "islands", isl[k].tolist())
for k, nm in enumerate(names):
    print(nm, "G row", G[k].tolist(), "links", inside[k].tolist())
for k, nm in enumerate(names):
    print(nm, "H row / J", H[k].tolist())
gev = np.linalg.eigvalsh(V @ V.T)
assert np.allclose(gev, sorted([.75] * 3 + [(11 - sqrt(97)) / 8, (11 + sqrt(97)) / 8]), atol=1e-12)
assert abs(np.prod(gev) - 81 / 512) < 1e-13
print("Gram eigenvalues", np.round(gev, 5).tolist(), f"det {np.prod(gev):.6f} = 81/512")
cx = np.linalg.lstsq(V.T, state([(1, 4), (2, 5), (3, 6)]), rcond=None)[0]
assert np.allclose(cx, [1, 1, -1, -1, -1], atol=1e-12)
print("[14][25][36] in K1,K2,D1,D2,D3:", np.round(cx, 6).tolist())

# ring: Rumer secular problem, closed forms, and full 64x64 diagonalization
E, C = eigh(H, G)
closed = sorted([-1 - sqrt(13) / 2, -1.5, -.5, -.5, -1 + sqrt(13) / 2])
w2, U = np.linalg.eigh(total_S2(S))
sector = lambda s: np.linalg.eigvalsh(U[:, abs(w2 - s * (s + 1)) < 1e-8].T @ Hring
                                      @ U[:, abs(w2 - s * (s + 1)) < 1e-8])
exact, triplet = sector(0), sector(1)[0]
assert np.allclose(E, exact, atol=1e-11) and np.allclose(closed, exact, atol=1e-11)
wfull, Ufull = np.linalg.eigh(Hring)
assert abs(wfull[0] - closed[0]) < 1e-11 and exact[0] < triplet < exact[1]
c0 = np.linalg.lstsq(V.T, Ufull[:, 0], rcond=None)[0]
c0 *= np.sign(c0[0])
assert np.allclose(c0 / c0[0], [1, 1] + [(sqrt(13) - 1) / 6] * 3, atol=1e-10)
A, B = np.array([1., 1, 0, 0, 0]), np.array([0., 0, 1, 1, 1])
print("A=K1+K2, B=sum D: G_AA,G_AB,G_BB =", A @ G @ A, A @ G @ B, B @ G @ B)
print("H_AA,H_AB,H_BB / J =", A @ H @ A, A @ H @ B, B @ H @ B)
print(f"<H>/J: K1 {H[0, 0]:.4f}, K1+K2 {A @ H @ A / (A @ G @ A):.4f}, D1 {H[2, 2]:.4f}")
print(f"ground state cK = {c0[0]:.5f}, cD = {c0[2]:.5f}, cD/cK = {c0[2] / c0[0]:.5f}")
print(f"|<A normalized|ground>|^2 = {(A @ G @ c0) ** 2 / (A @ G @ A):.5f}")
erg_per_eV, h_cgs, hbar_cgs = const.e * 1e7, const.h * 1e7, const.hbar * 1e7
J_ueV = 0.20; J = J_ueV * 1e-6 * erg_per_eV
print(f"1 eV = {erg_per_eV:.6e} erg, hbar = {hbar_cgs:.6e} erg s, h = {h_cgs:.6e} erg s")
print(f"input J = {J_ueV:.2f} ueV = {J:.5e} erg, J/h = {J / h_cgs / 1e6:.3f} MHz")
for k, e in enumerate(exact):
    print(f"singlet {k}: E = {e:.5f} J = {e * J:.4e} erg, E/h = {e * J / h_cgs / 1e6:.2f} MHz")
print(f"lowest triplet: E = {triplet:.5f} J = {triplet * J:.4e} erg")
for nm, g in (("singlet-singlet", exact[1] - exact[0]), ("singlet-triplet", triplet - exact[0])):
    print(f"{nm} gap = {g:.5f} J = {g * J:.4e} erg, gap/h = {g * J / h_cgs / 1e6:.2f} MHz")
print("ALL CHECKS PASSED")
```

Running it gives:

```
N=4 <[12][34]|[14][32]> = 0.5
N=2: pairings 1, C(N,n)=2, C(N,n+1)=1, Rumer 1, singlets 1
N=4: pairings 3, C(N,n)=6, C(N,n+1)=4, Rumer 2, singlets 2
N=6: pairings 15, C(N,n)=20, C(N,n+1)=15, Rumer 5, singlets 5
N=8: pairings 105, C(N,n)=70, C(N,n+1)=56, Rumer 14, singlets 14
N=10: pairings 945, C(N,n)=252, C(N,n+1)=210, Rumer 42, singlets 42
K1 [12][34][56] word ababab islands [3, 1, 2, 2, 2]
K2 [16][32][54] word aababb islands [1, 3, 2, 2, 2]
D1 [14][32][56] word aabbab islands [2, 2, 3, 1, 1]
D2 [52][16][34] word aaabbb islands [2, 2, 1, 3, 1]
D3 [36][12][54] word abaabb islands [2, 2, 1, 1, 3]
K1 G row [1.0, 0.25, 0.5, 0.5, 0.5] links [3, 6, 4, 4, 4]
K2 G row [0.25, 1.0, 0.5, 0.5, 0.5] links [6, 3, 4, 4, 4]
D1 G row [0.5, 0.5, 1.0, 0.25, 0.25] links [4, 4, 2, 6, 6]
D2 G row [0.5, 0.5, 0.25, 1.0, 0.25] links [4, 4, 6, 2, 6]
D3 G row [0.5, 0.5, 0.25, 0.25, 1.0] links [4, 4, 6, 6, 2]
K1 H row / J [-2.25, -1.125, -1.5, -1.5, -1.5]
K2 H row / J [-1.125, -2.25, -1.5, -1.5, -1.5]
D1 H row / J [-1.5, -1.5, -1.5, -1.125, -1.125]
D2 H row / J [-1.5, -1.5, -1.125, -1.5, -1.125]
D3 H row / J [-1.5, -1.5, -1.125, -1.125, -1.5]
Gram eigenvalues [0.14389, 0.75, 0.75, 0.75, 2.60611] det 0.158203 = 81/512
[14][25][36] in K1,K2,D1,D2,D3: [1.0, 1.0, -1.0, -1.0, -1.0]
A=K1+K2, B=sum D: G_AA,G_AB,G_BB = 2.5 3.0 4.5
H_AA,H_AB,H_BB / J = -6.75 -9.0 -11.25
<H>/J: K1 -2.2500, K1+K2 -2.7000, D1 -1.5000
ground state cK = 0.40982, cD = 0.17797, cD/cK = 0.43426
|<A normalized|ground>|^2 = 0.97150
1 eV = 1.602177e-12 erg, hbar = 1.054572e-27 erg s, h = 6.626070e-27 erg s
input J = 0.20 ueV = 3.20435e-19 erg, J/h = 48.360 MHz
singlet 0: E = -2.80278 J = -8.9811e-19 erg, E/h = -135.54 MHz
singlet 1: E = -1.50000 J = -4.8065e-19 erg, E/h = -72.54 MHz
singlet 2: E = -0.50000 J = -1.6022e-19 erg, E/h = -24.18 MHz
singlet 3: E = -0.50000 J = -1.6022e-19 erg, E/h = -24.18 MHz
singlet 4: E = 0.80278 J = 2.5724e-19 erg, E/h = 38.82 MHz
lowest triplet: E = -2.11803 J = -6.7869e-19 erg
singlet-singlet gap = 1.30278 J = 4.1746e-19 erg, gap/h = 63.00 MHz
singlet-triplet gap = 0.68474 J = 2.1942e-19 erg, gap/h = 33.11 MHz
ALL CHECKS PASSED
```
